**Counting determinants in samples of squared amplitudes**

The program tests how many independent draws from \(p_n=c_n^2\) are needed to find determinants when the reference weight \(p_0\) is close to one. Here \(c_n\) are normalized amplitudes, \(p_d\) is the weight of a double excitation, and \(N\) is the number of draws. The example is NaCl with eight valence electrons in ten orbitals, solved by full configuration interaction in that space. Assertions compare the formulas for distinct counts and energy coverage with simulated draws, and the mean time to see a whole set with an exact subset recursion. Further assertions check energy gradients by finite differences, gradient noise by repeated sampling, and the weak-coupling relation by small diagonalizations. The output gives \(p_0=0.962\), a mean wait of 537 draws for the heaviest double, and 94 distinct determinants on average in 10,000 draws. With the reference removed from the sampler, the same number of draws finds 299. The simulated two-state Metropolis swap gives an acceptance of 0.0764 against the theoretical limit 0.0756; the program allows a 6 % relative deviation for the finite chain.

## Program and output

```python
"""
Result under test: in a determinant basis with weights p_n = c_n^2 and a dominant
reference p_0, a double of weight p_d needs about 1/p_d independent draws to appear,
N draws give on average sum_n [1-(1-p_n)^N] <= 1+N(1-p_0) distinct determinants,
and gradients belonging to one double have relative noise sqrt((1-p_d)/(N p_d)).
The local energy of an eigenstate is nevertheless constant.
Symbols: c = CI amplitudes, p = weights, e_d = H_0d c_d/c_0 = energy carried by double d,
gap = H_dd - H_00, N = number of draws. Energies in hartree.
Example: NaCl molecule, valence full CI in a truncated natural-orbital space.
"""
import numpy as np
from scipy import constants
from scipy.integrate import trapezoid
from scipy.optimize import brentq
from pyscf import gto, scf, mp, fci, ao2mo, symm
from pyscf.fci import cistring

rng = np.random.default_rng(12345)

# ---------- molecule and active orbitals ----------
distance = 4.5
mol = gto.M(atom=[["Na", (0, 0, 0)], ["Cl", (0, 0, distance)]], unit="Bohr",
            basis="def2-svp", symmetry="C2v", verbose=0)
mf = scf.RHF(mol)
mf.conv_tol = 1e-12
mf.max_cycle = 200
mf.kernel()
assert mf.converged
n_core, n_val = 10, 4
n_occ = n_core + n_val
orbitals = np.array(mf.mo_coeff)
assert mf.mo_energy[n_core] - mf.mo_energy[n_core - 1] > 0.3

pt2 = mp.MP2(mf, frozen=n_core)
pt2.kernel()
density_vv = np.array(pt2.make_rdm1())[n_occ:, n_occ:]
irreps = np.array(symm.label_orb_symm(mol, mol.irrep_id, mol.symm_orb, orbitals))[n_occ:]
virtuals, occupations = [], []
for label in sorted(set(irreps.tolist())):       # separate x and y partners
    members = np.where(irreps == label)[0]
    occ, vec = np.linalg.eigh(density_vv[np.ix_(members, members)])
    for k in range(len(members)):
        occupations.append(occ[k])
        virtuals.append(orbitals[:, n_occ + members] @ vec[:, k])
order = np.argsort(-np.array(occupations))
occupations = np.array(occupations)[order]
virtuals = np.array(virtuals)[order].T
n_vir = 7
while occupations[n_vir - 1] - occupations[n_vir] < 1e-4 * occupations[n_vir - 1]:
    n_vir -= 1                                   # do not cut a degenerate pair
active = np.hstack([orbitals[:, n_core:n_occ], virtuals[:, :n_vir]])
norb, nelec = n_val + n_vir, (n_val, n_val)

core = orbitals[:, :n_core]
dm_core = 2 * core @ core.T
hcore = mf.get_hcore()
v_core = np.array(mf.get_veff(mol, dm_core))
h1 = active.T @ (hcore + v_core) @ active
e_core = mol.energy_nuc() + np.sum(dm_core * (hcore + 0.5 * v_core))
eri = ao2mo.kernel(mol, active)

# ---------- full CI in the active space ----------
solver = fci.direct_spin1.FCI()
solver.conv_tol = 1e-12
solver.max_cycle = 100
solver.verbose = 0
e_active, ci = solver.kernel(h1, eri, norb, nelec)
ci = np.array(ci)
shape = ci.shape
c = ci.ravel() / np.linalg.norm(ci)
h2 = fci.direct_spin1.absorb_h1e(h1, eri, norb, nelec, 0.5)


def apply_h(vector):
    out = fci.direct_spin1.contract_2e(h2, vector.reshape(shape), norb, nelec)
    return np.array(out).ravel()


strings = cistring.make_strings(range(norb), n_val)
holes = np.array([n_val - bin(int(s) & 15).count("1") for s in strings])
rank = (holes[:, None] + holes[None, :]).ravel()
p = c**2
p0 = p[0]
unit = np.zeros_like(c)
unit[0] = 1.0
row = apply_h(unit)                              # couplings H_0n
assert abs(row[0] + e_core - mf.e_tot) < 1e-7
assert np.max(np.abs(row[rank == 1])) < 1e-5     # singles do not couple
assert np.argmax(p) == 0
e_corr = e_active - row[0]
e_det = np.where(rank == 2, row * c / c[0], 0.0)
assert abs(e_det.sum() - e_corr) < 1e-5
spread = np.linalg.norm(apply_h(c) - e_active * c)   # rms spread of local energy
assert spread < 2e-5
w1, w2 = p[rank == 1].sum(), p[rank == 2].sum()
assert w2 > 0.8 * (1 - p0)

top = int(np.argmax(np.where(rank == 2, p, 0)))
p_top = p[top]
basis_top = np.zeros_like(c)
basis_top[top] = 1.0
gap_top = apply_h(basis_top)[top] - row[0]


# ---------- counting formulas and simulated draws ----------
def miss(prob, n):
    return np.exp(n * np.log1p(-np.minimum(prob, 1 - 1e-15)))


def distinct(prob, n):
    return np.sum(1 - miss(prob, n))


def coverage(n):
    return np.sum(e_det * (1 - miss(p, n))) / e_corr


def draws(cdf, n):
    return np.searchsorted(cdf, rng.random(n), side="right")


def make_cdf(prob):
    total = np.cumsum(prob)
    return total / total[-1]


def agrees(samples, expected):
    error = np.std(samples, ddof=1) / np.sqrt(len(samples))
    return abs(np.mean(samples) - expected) < 5 * error


p_rest = p.copy()
p_rest[0] = 0
p_rest /= p_rest.sum()
p_abs = np.abs(c) / np.abs(c).sum()
n_test = 10000
for prob in (p, p_rest, p_abs):
    cdf = make_cdf(prob)
    seen = [np.unique(draws(cdf, n_test)) for _ in range(80)]
    assert agrees([len(s) for s in seen], distinct(prob, n_test))
    if prob is p:
        assert agrees([e_det[s].sum() / e_corr for s in seen], coverage(n_test))
for n in (10, 1000, 100000):
    assert distinct(p, n) <= 1 + n * (1 - p0)


def n_confident(weight, confidence=0.95):
    return int(np.ceil(np.log(1 - confidence) / np.log1p(-weight)))


cdf_p = make_cdf(p)
n95 = n_confident(p_top)
hits = np.mean([np.any(draws(cdf_p, n95) == top) for _ in range(500)])
assert abs(hits - 0.95) < 0.05                   # five standard errors

# importance weights when drawing from |c|
ess_abs = 1 / (np.abs(c).sum() * np.sum(np.abs(c)**3))
weights = np.abs(c[draws(make_cdf(p_abs), 200000)])
assert abs(weights.sum()**2 / (len(weights) * np.sum(weights**2)) / ess_abs - 1) < 0.05


# ---------- time to see a whole set ----------
def collect_integral(prob):
    u = np.linspace(np.log(1e-6 / prob.max()), np.log(60 / prob.min()), 6000)
    t = np.exp(u)
    log_all = np.zeros_like(t)
    for q in prob:
        log_all += np.log(-np.expm1(-q * t))
    return trapezoid(-np.expm1(log_all) * t, u)


def collect_recursion(prob):
    k = len(prob)
    mean = np.zeros(2**k)
    for state in range(2**k - 2, -1, -1):
        missing = [i for i in range(k) if not state >> i & 1]
        gain = sum(prob[i] * mean[state | 1 << i] for i in missing)
        mean[state] = (1 + gain) / sum(prob[i] for i in missing)
    return mean[0]


doubles_sorted = np.sort(p[rank == 2])[::-1]
mixed = doubles_sorted[[0, 5, 10, 20, 40, 60]]
assert abs(collect_integral(mixed) / collect_recursion(mixed) - 1) < 1e-4
equal = np.full(8, 1e-4)
harmonic = np.sum(1 / np.arange(1, 9))
assert abs(collect_recursion(equal) / (harmonic / 1e-4) - 1) < 1e-9
assert abs(collect_integral(equal) / (harmonic / 1e-4) - 1) < 1e-4
important = (rank == 2) & (np.abs(e_det) > 1e-4)
n_important = int(important.sum())
t_important = collect_integral(p[important])
n99 = 10**brentq(lambda x: coverage(10**x) - 0.99, 0, 12)

# ---------- weak coupling: energy = gap * weight; independent copies ----------
gaps = np.linspace(1.0, 3.0, 6)
coupling = rng.uniform(0.5, 1.0, (7, 7))
coupling = (coupling + coupling.T) / 2
np.fill_diagonal(coupling, 0)
errors = []
for strength in (1e-3, 5e-4):
    small_h = np.diag(np.r_[0.0, gaps]) + strength * coupling
    v = np.linalg.eigh(small_h)[1][:, 0]
    energy_d = np.abs(strength * coupling[0, 1:] * v[1:] / v[0])
    errors.append(np.max(np.abs(energy_d * v[0]**2 / (gaps * v[1:]**2) - 1)))
assert errors[0] < 0.02 and abs(errors[0] / errors[1] - 2) < 0.05
small_h = np.diag(np.r_[0.0, gaps]) + 0.1 * coupling
v = np.linalg.eigh(small_h)[1][:, 0]
pair_h = np.kron(small_h, np.eye(7)) + np.kron(np.eye(7), small_h)
pair_v = np.linalg.eigh(pair_h)[1][:, 0]
assert abs(pair_v[0]**2 - v[0]**4) < 1e-10
copies_half = np.log(0.5) / np.log(p0)

# ---------- gradients for a trial state with all doubles halved ----------
trial = np.where(rank == 2, 0.5 * c, c)
trial /= np.linalg.norm(trial)
h_trial = apply_h(trial)
e_trial = trial @ h_trial
big = np.abs(trial) > 1e-9
local = np.full_like(trial, e_trial)
local[big] = h_trial[big] / trial[big]


def energy_scaled(mask, theta):
    t = np.where(mask, np.exp(theta) * trial, trial)
    return t @ apply_h(t) / (t @ t)


only_top = np.arange(len(c)) == top
for mask in (only_top, (rank == 2) & big):
    formula = 2 * np.sum(trial[mask]**2 * (local[mask] - e_trial))
    numeric = (energy_scaled(mask, 1e-3) - energy_scaled(mask, -1e-3)) / 2e-3
    assert abs(numeric / formula - 1) < 1e-4

pt_top = trial[top]**2
cdf_trial = make_cdf(trial**2)
n_grad = int(2 / pt_top)
estimates = []
for _ in range(800):
    idx = draws(cdf_trial, n_grad)
    estimates.append(2 * np.mean(idx == top) * (local[top] - local[idx].mean()))
exact_grad = 2 * pt_top * (local[top] - e_trial)
noise_formula = np.sqrt((1 - pt_top) / (n_grad * pt_top))
noise_seen = np.std(estimates) / abs(exact_grad)
assert abs(noise_seen / noise_formula - 1) < 0.12    # finite number of repeats
n_grad10 = (1 - pt_top) / (0.01 * pt_top)

# ---------- Metropolis acceptance ----------
bound = 2 * (1 - p0)
heavy = np.sort(p)[::-1][:300]
heavy /= heavy.sum()
flow = np.minimum.outer(heavy, heavy)
rate_uniform = (flow.sum() - np.trace(flow)) / 299
assert rate_uniform <= 2 * (1 - heavy[0])
state, accepted, n_steps = 0, 0, 300000
two = (p0, 1 - p0)
for r in rng.random(n_steps):
    if r < two[1 - state] / two[state]:
        state, accepted = 1 - state, accepted + 1
assert abs(accepted / n_steps / bound - 1) < 0.06    # the swap reaches the bound

# ---------- output ----------
hartree_ev = constants.value("Hartree energy in eV")
print(f"Na-Cl distance: {distance:.1f} bohr")
print(f"active space: {sum(nelec)} electrons, {norb} orbitals ({n_vir} virtual)")
print(f"determinants in the space: {len(c)}")
print(f"Hartree-Fock energy: {mf.e_tot:.6f} hartree")
print(f"correlation energy in space: {e_corr:.6f} hartree = {e_corr*hartree_ev:.3f} eV")
print(f"rms spread of local energy, CI state: {spread:.1e} hartree")
print(f"reference weight p0: {p0:.5f}")
print(f"non-reference weight 1-p0: {1-p0:.5f}")
print(f"weight of all singles: {w1:.6f}")
print(f"weight of all doubles: {w2:.6f}")
print(f"weight of higher ranks: {1-p0-w1-w2:.6f}")
print(f"heaviest double: amplitude |c| = {abs(c[top]):.5f}, weight = {p_top:.3e}")
print(f"  spin-up, spin-down excitations: {holes[top//shape[1]]}, {holes[top%shape[1]]}")
print(f"  energy carried e_d: {e_det[top]:.6f} hartree")
print(f"  gap H_dd-H_00: {gap_top:.4f} hartree")
print(f"  leading-order wait gap/|e_d|: {gap_top/abs(e_det[top]):.0f} draws")
print(f"  mean wait 1/p_d: {1/p_top:.0f} draws")
print(f"  draws for 95 % chance: {n95}")
print(f"  simulated chance at that N: {hits:.3f}")
for weight in (1e-3, 1e-4, 1e-5, 1e-6):
    print(f"weight {weight:.0e}: 95 % chance needs {n_confident(weight)} draws")
print("N draws | mean distinct | bound 1+N(1-p0) | share of E_corr seen")
for power in range(2, 9):
    n = 10**power
    print(f"1e{power} | {distinct(p, n):.1f} | {1+n*(1-p0):.1f} | {coverage(n):.4f}")
print(f"draws for 99 % mean share of E_corr: {n99:.3e}")
print(f"doubles with |e_d| > 0.0001 hartree: {n_important}")
print(f"  smallest weight among them: {p[important].min():.3e}")
print(f"  mean draws to see them all: {t_important:.3e}")
print(f"trial with doubles halved: weight of heaviest double {pt_top:.3e}")
print(f"  its local energy minus mean: {local[top]-e_trial:.4f} hartree")
print(f"  gradient noise at N={n_grad}: formula {noise_formula:.3f}, seen {noise_seen:.3f}")
print(f"  draws for 10 % gradient noise: {n_grad10:.3e}")
print(f"Metropolis acceptance bound 2(1-p0): {bound:.4f}")
print(f"  two-state swap, simulated: {accepted/n_steps:.4f}")
print(f"  uniform proposal, 300 heaviest: {rate_uniform:.2e}")
print(f"distinct in {n_test} draws from c^2: {distinct(p, n_test):.1f}")
print(f"  reference removed: {distinct(p_rest, n_test):.1f}")
print(f"  drawn from |c|: {distinct(p_abs, n_test):.1f}")
print(f"mean wait, heaviest double, reference removed: {1/p_rest[top]:.1f} draws")
print(f"mean wait, heaviest double, drawn from |c|: {1/p_abs[top]:.1f} draws")
print(f"effective sample fraction for |c|: {ess_abs:.4f}")
print(f"independent copies that halve reference weight: {copies_half:.1f}")
print("all good")
```

Output:

```
Na-Cl distance: 4.5 bohr
active space: 8 electrons, 10 orbitals (6 virtual)
determinants in the space: 44100
Hartree-Fock energy: -621.222284 hartree
correlation energy in space: -0.094580 hartree = -2.574 eV
rms spread of local energy, CI state: 1.6e-07 hartree
reference weight p0: 0.96218
non-reference weight 1-p0: 0.03782
weight of all singles: 0.000082
weight of all doubles: 0.037077
weight of higher ranks: 0.000659
heaviest double: amplitude |c| = 0.04316, weight = 1.863e-03
  spin-up, spin-down excitations: 1, 1
  energy carried e_d: -0.004186 hartree
  gap H_dd-H_00: 1.7936 hartree
  leading-order wait gap/|e_d|: 429 draws
  mean wait 1/p_d: 537 draws
  draws for 95 % chance: 1607
  simulated chance at that N: 0.950
weight 1e-03: 95 % chance needs 2995 draws
weight 1e-04: 95 % chance needs 29956 draws
weight 1e-05: 95 % chance needs 299572 draws
weight 1e-06: 95 % chance needs 2995731 draws
N draws | mean distinct | bound 1+N(1-p0) | share of E_corr seen
1e2 | 4.6 | 4.8 | 0.0711
1e3 | 28.4 | 38.8 | 0.4653
1e4 | 94.4 | 379.2 | 0.9200
1e5 | 206.3 | 3782.8 | 0.9946
1e6 | 559.0 | 37818.9 | 0.9997
1e7 | 1595.3 | 378180.3 | 1.0000
1e8 | 3032.0 | 3781793.8 | 1.0000
draws for 99 % mean share of E_corr: 6.143e+04
doubles with |e_d| > 0.0001 hartree: 98
  smallest weight among them: 4.506e-05
  mean draws to see them all: 7.336e+04
trial with doubles halved: weight of heaviest double 4.790e-04
  its local energy minus mean: -2.2657 hartree
  gradient noise at N=4175: formula 0.707, seen 0.713
  draws for 10 % gradient noise: 2.087e+05
Metropolis acceptance bound 2(1-p0): 0.0756
  two-state swap, simulated: 0.0764
  uniform proposal, 300 heaviest: 7.03e-03
distinct in 10000 draws from c^2: 94.4
  reference removed: 299.4
  drawn from |c|: 1817.8
mean wait, heaviest double, reference removed: 20.3 draws
mean wait, heaviest double, drawn from |c|: 92.3 draws
effective sample fraction for |c|: 0.2659
independent copies that halve reference weight: 18.0
all good
```
